# Stoney's formula for a thin strained film on an isotropic substrate

## Equilibrium of the bonded layers

A growth experiment records the curvature of a wafer, and an atomistic calculation gives the stress in the film that was grown on it. Before the two can be compared, one has to decide whether the conversion needs the elastic constants of the film, which may be poorly known for a strained layer, or whether those of the substrate are enough. For a film much thinner than its substrate the substrate constants are enough, because the curvature measures the product of film stress and film thickness. The derivation below gives this result together with the size of the error made when the film is not so thin.

The substrate is a flat plate of thickness \(h_s\), elastically isotropic, with Young modulus \(E_s\) and Poisson ratio \(\nu_s\). The film has uniform thickness \(h_f\) and is also taken as isotropic, with constants \(E_f\) and \(\nu_f\). The two are bonded without slip. The edges are free, and no external force acts. Strains are small enough for linear elasticity, and the lateral size of the plate is much larger than its thickness. The deflection is first taken to be small compared with \(h_s\).

Stress and strain are counted positive in tension. The coordinate \(z\) runs along the plate normal and is measured from the midplane of the substrate, so the substrate occupies \(-h_s/2<z<h_s/2\) and the film \(h_s/2<z<h_s/2+h_f\). The curvature \(\kappa\) is positive when the plate is concave on the film side.

The reference state is the film held coherently on a flat, unstrained substrate. If the free film has the in-plane lattice parameter \(a_f\) and the substrate has \(a_s\), coherency stretches the film by

\[
\varepsilon_m=\frac{a_s-a_f}{a_f}
\]

in both in-plane directions. A film with the larger lattice parameter is compressed, and \(\varepsilon_m<0\). The stress that goes with this strain follows from Hooke's law,

\[
\varepsilon_{xx}=\frac{1}{E}\left(\sigma_{xx}-\nu\sigma_{yy}-\nu\sigma_{zz}\right).
\]

The top face of the film is free, so \(\sigma_{zz}=0\) there, and a uniform layer in equilibrium then has \(\sigma_{zz}=0\) throughout. With equal in-plane stresses \(\sigma_{xx}=\sigma_{yy}=\sigma\) and equal strains \(\varepsilon\), Hooke's law becomes

\[
\varepsilon=\frac{1-\nu}{E}\,\sigma,\qquad \sigma=M\varepsilon,\qquad M=\frac{E}{1-\nu}.
\]

The constant \(M\) is the biaxial modulus. It exceeds \(E\) for positive \(\nu\), because tension along \(y\) tends to contract the material along \(x\), and a larger stress is needed to reach the same strain. With \(M_s\) and \(M_f\) for the two materials, the film stress in the reference state is

\[
\sigma_m=M_f\varepsilon_m .
\]

To first order in the strain, this is the stress that an atomistic calculation gives when the in-plane cell is fixed at the lattice parameter of the substrate and the film is free to relax along its normal. The calculated stress also contains nonlinear elasticity, which can already be noticeable at a strain of one percent. For a very thin film it is then the calculated stress, and not \(M_f\varepsilon_m\), that sets the force on the substrate.

The reference state is not in equilibrium once the plate is released. The film pulls or pushes on one face of the substrate, and this force has a lever arm about the midplane. To describe the response, let every point move by

\[
u_x=(\varepsilon_0-\kappa z)x,\qquad u_y=(\varepsilon_0-\kappa z)y,\qquad
u_z=\tfrac12\kappa(x^2+y^2)+g(z),
\]

where \(\varepsilon_0\) is the strain of the substrate midplane and \(g(z)\) allows each layer to change its thickness. The in-plane strains added to those of the reference state are

\[
\frac{\partial u_x}{\partial x}=\frac{\partial u_y}{\partial y}=\varepsilon_0-\kappa z .
\]

The minus sign agrees with the convention for \(\kappa\): if the plate is concave on the film side, material at larger \(z\) is shortened. The shear strain vanishes,

\[
\frac12\left(\frac{\partial u_x}{\partial z}+\frac{\partial u_z}{\partial x}\right)
=\frac12(-\kappa x+\kappa x)=0,
\]

and the same holds for the \(yz\) component. The \(xy\) component is zero because \(u_x\) does not depend on \(y\), nor \(u_y\) on \(x\).

The in-plane stress is therefore

\[
\sigma(z)=
\begin{cases}
M_s(\varepsilon_0-\kappa z), & \text{substrate},\\[2pt]
M_f(\varepsilon_m+\varepsilon_0-\kappa z), & \text{film}.
\end{cases}
\]

It depends on \(z\) alone, while the equilibrium equations contain the derivatives of \(\sigma_{xx}\) along \(x\) and of \(\sigma_{yy}\) along \(y\). Those derivatives vanish. The shear stresses and \(\sigma_{zz}\) are zero, so the faces are free of load and no traction jumps at the interface. The function \(g\) follows by integrating the normal strain that makes \(\sigma_{zz}=0\), and it can be chosen continuous. Away from the edges, the displacement thus satisfies the equations of linear three-dimensional elasticity for any values of \(\varepsilon_0\) and \(\kappa\). No separate assumption about how a plate deforms has been made there.

The displacement describes a spherical cap, with the same curvature along \(x\) and \(y\). This shape follows from the energy. Suppose that the in-plane strains were allowed to differ, with values \(\varepsilon_x(z)\) and \(\varepsilon_y(z)\) that include the mismatch strain in the film. For \(\sigma_{zz}=0\) the elastic energy per volume is

\[
\frac{E}{2(1-\nu^2)}\left(\varepsilon_x^2+\varepsilon_y^2+2\nu\varepsilon_x\varepsilon_y\right),
\]

and the bracket can be rewritten as

\[
\frac{1+\nu}{2}(\varepsilon_x+\varepsilon_y)^2+\frac{1-\nu}{2}(\varepsilon_x-\varepsilon_y)^2 .
\]

The mismatch strain is the same in both directions and cancels from the difference \(\varepsilon_x-\varepsilon_y\). Nothing therefore drives that difference, and its energy is positive because \(\nu<1\). The minimum has \(\varepsilon_x=\varepsilon_y\) at every height, which requires equal midplane strains and equal curvatures. An in-plane shear or a twist would likewise add positive energy without relieving any mismatch. The argument belongs to small deflection, where bending to a cap does not stretch the plate.

Two constants remain to be found, and the free edges supply two conditions. A cut normal to the plate carries the stress \(\sigma(z)\), which is not zero at each height, whereas a free edge carries no stress at all. The interior solution meets the edge condition in its resultants: the total force and the total moment per unit length of the cut are set to zero,

\[
\int\sigma(z)\,dz=0,\qquad \int z\,\sigma(z)\,dz=0 .
\]

What is left at the edge is a distribution of stress with no net force or moment. By Saint-Venant's principle, its main effect is confined to a strip whose width is comparable with the thickness of the plate. Since the total force is zero, the total moment does not depend on the height about which it is taken.

Let \(N\) be the actual force per length carried by the film after the plate has bent,

\[
N=\int_{\rm film}\sigma(z)\,dz .
\]

In the substrate the term linear in \(z\) integrates to zero, because the origin is at the midplane. The force balance is

\[
M_sh_s\varepsilon_0+N=0,\qquad \varepsilon_0=-\frac{N}{M_sh_s}.
\tag{1}
\]

A film in tension compresses the substrate midplane, as it should.

For the moment, the substrate contributes

\[
\int_{-h_s/2}^{h_s/2} z\,M_s(\varepsilon_0-\kappa z)\,dz=-\frac{M_sh_s^3}{12}\,\kappa ,
\]

where now the term with \(\varepsilon_0\) vanishes by symmetry. In the film, write \(z=z_f+s\) with \(z_f=(h_s+h_f)/2\) the height of the film midplane and \(-h_f/2<s<h_f/2\). The film stress is its mean value plus a linear part,

\[
\sigma=\frac{N}{h_f}-M_f\kappa s .
\]

Multiplication by \(z_f+s\) gives two terms odd in \(s\), which integrate to zero, and two even terms, which leave

\[
\int_{\rm film}z\,\sigma\,dz=N\,\frac{h_s+h_f}{2}-\frac{M_fh_f^3}{12}\,\kappa .
\]

Setting the sum of both contributions to zero yields

\[
N\,\frac{h_s+h_f}{2}=\frac{\kappa}{12}\left(M_sh_s^3+M_fh_f^3\right).
\tag{2}
\]

The left side is the film force times the distance between the two midplanes. The right side is the resistance of the two layers to bending, each about its own midplane.

It is convenient to introduce the ratios

\[
m=\frac{M_f}{M_s},\qquad h=\frac{h_f}{h_s},
\]

and the abbreviation

\[
S=\frac{M_sh_s^2\kappa}{6}.
\]

Division of equation (2) by \((h_s+h_f)/2\), with \(h_s\) and \(M_s\) taken out as factors, gives

\[
N=S\,\frac{1+mh^3}{1+h}.
\tag{3}
\]

This relates the curvature to the force that the film carries in the bent plate. The atomistic stress \(\sigma_m\), however, belongs to the flat reference state. The two differ because the film relaxes a little when the substrate yields. The mean strain of the film is its strain at \(z_f\), so

\[
N=M_fh_f(\varepsilon_m+\varepsilon_0-\kappa z_f).
\]

With \(\sigma_mh_f=M_fh_f\varepsilon_m\) this is solved for the reference force, and equation (1) is used for \(\varepsilon_0\):

\[
\sigma_mh_f=N-M_fh_f\varepsilon_0+M_fh_f\kappa z_f
=N(1+mh)+\tfrac12M_fh_f(h_s+h_f)\kappa .
\]

The last term can be expressed through \(S\). Since \(M_fh_f=mh\,M_sh_s\) and \(h_s+h_f=h_s(1+h)\), it equals

\[
\tfrac12\,mh(1+h)\,M_sh_s^2\kappa=3mh(1+h)\,S .
\]

Together with equation (3),

\[
\sigma_mh_f=S\,\frac{(1+mh^3)(1+mh)+3mh(1+h)^2}{1+h}.
\]

The first product in the numerator is \(1+mh+mh^3+m^2h^4\), and the second is \(3mh+6mh^2+3mh^3\). Their sum gives the result for layers of any thickness ratio,

\[
\sigma_mh_f=\frac{M_sh_s^2\kappa}{6}\,
\frac{1+4mh+6mh^2+4mh^3+m^2h^4}{1+h}.
\tag{4}
\]

For \(h\to0\) at fixed \(m\) the fraction tends to one, and Stoney's formula remains:

\[
\boxed{\;\sigma_mh_f=\frac{M_sh_s^2\kappa}{6}\;}
\tag{5}
\]

The powers and the factor six can be read from the balance of moments. The film force acts at a distance \(h_s/2\) from the midplane, and the substrate resists with \(M_sh_s^3\kappa/12\). One power of \(h_s\) cancels, and the ratio of 12 to 2 is 6. The film modulus has disappeared because the film acts as a given force on the surface, while its own resistance to bending and stretching is small compared with that of the substrate.

The midplane strain \(\varepsilon_0\) did not influence the substrate moment, owing to the choice of origin. It cannot be dropped in general. If moments are taken about the interface at \(z=h_s/2\), a very thin film has no lever arm and contributes nothing. The substrate alone must then satisfy

\[
\int_{-h_s/2}^{h_s/2}M_s(\varepsilon_0-\kappa z)\left(z-\frac{h_s}{2}\right)dz
=-\frac{M_sh_s^3\kappa}{12}-\frac{M_sh_s^2\varepsilon_0}{2}=0 .
\]

With \(\varepsilon_0=-\sigma_mh_f/(M_sh_s)\), the second term is \(+\sigma_mh_fh_s/2\), and equation (5) follows again. Had \(\varepsilon_0\) been set to zero, this choice of axis would have given no curvature at all.

Equation (4) has a second thin limit that serves as a control. When the layer called the film is much the thicker one, \(h\to\infty\), the fraction tends to \(m^2h^3\), and

\[
\kappa\to\frac{6M_f\varepsilon_mh_f}{M_sh_s^2m^2h^3}=\frac{6M_s\varepsilon_mh_s}{M_fh_f^2}.
\]

This is Stoney's formula with the roles of the layers exchanged. The thick film now keeps its own lattice parameter, and the thin substrate carries a force of magnitude \(M_s|\varepsilon_m|h_s\). The sign of the curvature is unchanged: a substrate compressed on the lower face bends the plate in the same sense as a film stretched on the upper face.

## Corrections, numbers and use in growth

The substrate has thickness \(h_s\), Young modulus \(E_s\), Poisson ratio \(\nu_s\) and biaxial modulus \(M_s=E_s/(1-\nu_s)\); the film has thickness \(h_f\) and biaxial modulus \(M_f\). The ratios are \(m=M_f/M_s\) and \(h=h_f/h_s\). On the flat substrate the film has strain \(\varepsilon_m\) and stress \(\sigma_m=M_f\varepsilon_m\), and its force per length is written \(F=\sigma_mh_f\). The force left in the film after bending is \(N\). The curvature \(\kappa\) is positive when the film side is concave, and \(z\) is measured from the substrate midplane, whose strain is \(\varepsilon_0=-N/(M_sh_s)\). The balance of force and moment gave

\[
F=\frac{M_sh_s^2\kappa}{6}\,\frac{1+4mh+6mh^2+4mh^3+m^2h^4}{1+h},
\qquad
N=\frac{M_sh_s^2\kappa}{6}\,\frac{1+mh^3}{1+h},
\tag{6}
\]

and, for \(h\to0\), Stoney's formula \(F=M_sh_s^2\kappa/6\).

To first order in \(h\), the factor \(1/(1+h)\) is \(1-h\), and equation (6) becomes

\[
F\approx\frac{M_sh_s^2\kappa}{6}\left[1+(4m-1)h\right],\qquad
N\approx\frac{M_sh_s^2\kappa}{6}\left[1-h\right].
\]

The term \(-h\) comes from the lever arm, which is \((h_s+h_f)/2\) and not \(h_s/2\). The term \(4mh\) is the relaxation of the film: the substrate surface gives way by a strain of magnitude \(4|F|/(M_sh_s)\), one quarter of it from the uniform strain and three quarters from bending. Whether Stoney's formula is meant to yield the stress on a flat substrate or the mean stress in the bent plate therefore matters at first order, though not in the thin limit.

The stress left in the substrate follows from the leading terms \(\varepsilon_0=-F/(M_sh_s)\) and \(\kappa=6F/(M_sh_s^2)\):

\[
\sigma_s(z)=M_s(\varepsilon_0-\kappa z)=-\frac{F}{h_s}\left(1+\frac{6z}{h_s}\right).
\]

It is \(-4F/h_s\) at the interface and \(+2F/h_s\) at the back face, and it vanishes at \(z=-h_s/6\). The unstrained plane thus lies two thirds of the way from the interface to the back.

As an example, take round model parameters: \(E_s=150\) GPa, \(\nu_s=0.25\), \(h_s=500\) µm, and a disk of radius \(R=25\) mm. The film has \(E_f=112\) GPa, \(\nu_f=0.30\), \(h_f=100\) nm and \(\varepsilon_m=-0.010\). Then

\[
M_s=\frac{150}{0.75}=200\ \text{GPa},\qquad
M_f=\frac{112}{0.70}=160\ \text{GPa},
\]

so \(m=0.80\) and \(h=2.0\times10^{-4}\). The film stress is \(160\times(-0.010)=-1.6\) GPa, and the force per length is

\[
F=(-1.6\times10^{9}\ \text{Pa})(1.0\times10^{-7}\ \text{m})=-160\ \text{N/m},
\]

or \(-0.103\) hartree/bohr². Stoney's formula gives

\[
\kappa=\frac{6F}{M_sh_s^2}
=\frac{6(-160)}{(2.0\times10^{11})(5.0\times10^{-4})^2}\ \text{m}^{-1}
=-0.0192\ \text{m}^{-1}.
\]

The compressed film makes its own side convex, with a radius of curvature of 52 m. The edge is displaced relative to the centre by \(|\kappa|R^2/2=6.0\) µm, about one percent of the substrate thickness. The substrate carries \(+1.28\) MPa at the interface and \(-0.64\) MPa at the back, three orders of magnitude less than the film, and its unstrained plane lies 83 µm below the midplane.

The thickness correction is small here. Equation (6) changes the magnitude of the curvature by \(-4.4\times10^{-4}\) relative to Stoney's value, which agrees with \(-(4m-1)h=-2.2\times2.0\times10^{-4}\). The film force drops in magnitude from 160 to 159.9 N/m. If the film is made four times stiffer while \(\sigma_mh_f\) and both thicknesses are held fixed, the curvature changes by only \(-0.19\) percent. This is the sense in which the film modulus is not needed. It is still needed if the mismatch strain is to be found from the stress.

For thicker films, let \(\sigma_S=M_sh_s^2\kappa/(6h_f)\) be the stress that Stoney's formula would assign to the curvature of equation (6). With \(m=0.80\) held fixed:

| \(h_f/h_s\) | \(\sigma_S/\sigma_m\) | \(1-(4m-1)h\) |
|---|---|---|
| 0.001 | 0.998 | 0.998 |
| 0.01 | 0.978 | 0.978 |
| 0.05 | 0.896 | 0.890 |
| 0.10 | 0.802 | 0.780 |
| 0.20 | 0.646 | 0.560 |

At one percent thickness the stress is underestimated by about two percent, and at twenty percent by about a third. The last row matters for atomistic simulation of a slab that is free to bend, which a cell periodic in both in-plane directions does not allow: two film layers on ten similar substrate layers have \(h\approx0.2\). Even if continuum moduli still applied to so thin a slab, and the surface stress discussed below could be neglected, Stoney's formula would not be adequate, and equation (6) would be needed.

The edges were treated through their resultants. To see what this leaves out, the linear elastic equations of a free bilayer disk can be solved by axisymmetric finite elements, without prescribing how the displacement varies through the thickness. With the moduli of the example and \(h=0.2\), the curvature was taken from the deflection of the back face between the centre and half the radius. It was 0.9996 of the value from equation (6) for \(R=20h_s\), and 0.9998 for \(R=40h_s\). The deviation halves when the radius doubles, as a correction proportional to \(h_s/R\) would do. Two radii do not establish that law, but they show that the edge effect on the interior is small in this case. Within the edge strip itself the stress differs from the interior solution.

A different limit is set by deflection. A flat disk cannot become a spherical cap without stretching, because the circumference of a circle on a cap is shorter than on a plane for the same distance from the centre. Let \(w(r)\) be the deflection, with \(w'=\kappa r\), and \(u(r)\) the radial displacement of the midplane beyond the uniform strain \(\varepsilon_0\). A radial line element is lengthened by \(u'\) and also by its tilt, so that

\[
\varepsilon_r=u'+\tfrac12w'^2=u'+\tfrac12\kappa^2r^2,\qquad \varepsilon_\theta=\frac{u}{r}.
\]

Eliminating \(u=r\varepsilon_\theta\) gives the compatibility condition

\[
(r\varepsilon_\theta)'-\varepsilon_r=-\tfrac12\kappa^2r^2 .
\]

The stresses \(\sigma_r\) and \(\sigma_\theta\) that belong to these strains obey \((r\sigma_r)'=\sigma_\theta\) in equilibrium, with \(\sigma_r(R)=0\) at the free edge. The film force does not enter, since the substrate stress due to \(\varepsilon_0\) balances it. Try

\[
\sigma_r=A(R^2-r^2),\qquad \sigma_\theta=(r\sigma_r)'=A(R^2-3r^2).
\]

With \(E_s\varepsilon_r=\sigma_r-\nu_s\sigma_\theta\) and \(E_s\varepsilon_\theta=\sigma_\theta-\nu_s\sigma_r\), the terms in \(\nu_s\) cancel by equilibrium, and

\[
E_s\left[(r\varepsilon_\theta)'-\varepsilon_r\right]=(r\sigma_\theta)'-\sigma_r
=A(R^2-9r^2)-A(R^2-r^2)=-8Ar^2 .
\]

Compatibility therefore requires \(A=E_s\kappa^2/16\). The centre is stretched in both directions, and the rim is compressed along its circumference.

The stretching energy per area is the disk average of

\[
\frac{h_s}{2E_s}\left(\sigma_r^2+\sigma_\theta^2-2\nu_s\sigma_r\sigma_\theta\right).
\]

In the variable \(t=r^2/R^2\), equal intervals have equal area. The averages of \((1-t)^2\), \((1-3t)^2\) and \((1-t)(1-3t)\) over \(0<t<1\) are \(1/3\), \(1\) and \(0\), so the energy is

\[
\frac{h_s}{2E_s}\,A^2R^4\,\frac43=\frac{E_sh_s\kappa^4R^4}{384}.
\]

Two further terms are needed. Equal in-plane strains \(-\kappa z\) have energy density \(M_s\kappa^2z^2\), which integrates to \(M_sh_s^3\kappa^2/12\). The thin film at \(z=h_s/2\) is strained by \(-\kappa h_s/2\) in two directions against the force \(F\), which contributes \(-Fh_s\kappa\). The energy per area that depends on curvature is

\[
W(\kappa)=\frac{M_sh_s^3\kappa^2}{12}+\frac{E_sh_s\kappa^4R^4}{384}-Fh_s\kappa .
\]

Setting \(dW/d\kappa=0\), dividing by \(h_s\), and using \(E_s/M_s=1-\nu_s\) gives

\[
F=\frac{M_sh_s^2\kappa}{6}\left[1+\frac{1-\nu_s}{16}\left(\frac{\kappa R^2}{h_s}\right)^2+\dots\right].
\tag{7}
\]

Without the stretching term this is Stoney's formula again, now from energy.

The true shape departs slightly from a cap, but this does not alter the correction shown if \(\kappa\) is defined as the edge slope divided by \(R\). Write \(w'=\kappa r+\beta(r)\) with \(\beta(R)=0\). The film term and the part of the bending energy linear in \(\beta\) both contain \(\int(\beta'+\beta/r)\,r\,dr=[r\beta]_0^R=0\). What drives \(\beta\) is the stretching energy, with a strength proportional to \(\kappa^3\). Hence \(\beta\) is of order \(\kappa^3\), and it lowers the energy at order \(\kappa^6\), beyond the term kept.

The energy was also minimized numerically for an axisymmetric disk, with polynomial trial functions for the slope and the radial displacement. At \(|\kappa|R^2/h_s=1\) the required force is 1.044 times Stoney's value, against 1.047 from equation (7). The lower number has the expected sign, since the freedom of shape lowers the energy. Being axisymmetric, the calculation cannot show whether a strongly bent disk would prefer another shape. In the example \(|\kappa|R^2/h_s=0.024\), and the correction is \(2.7\times10^{-5}\). It grows as \(R^4\): with four times the radius and all else fixed it would be 256 times larger, about 0.7 percent.

The model substrate resembles a silicon wafer, whose biaxial modulus is roughly 200 GPa. The film is less realistic. At one percent mismatch, a coherent thickness of 100 nm is well above what many systems sustain in equilibrium, and misfit dislocations may relieve part of the strain. If they relieve half of it, the film force and the curvature are halved, to \(-0.0096\ \text{m}^{-1}\) in the example. The formula then still gives the remaining stress, but not the mismatch. Wafers are also crystals. For a cubic crystal cut on (001) or (111), \(M_s\) has to be the biaxial modulus of that cut; for a cut of lower symmetry the response can differ between the in-plane directions, and one modulus is then not enough. An error of ten percent in \(M_s\) is an error of ten percent in the stress. An error of one percent in \(h_s\) gives two percent.

During growth the curvature is followed as material arrives. One layer of 0.25 nm at \(-1.6\) GPa adds \(-0.40\) N/m to the force and \(-4.8\times10^{-5}\ \text{m}^{-1}\) to the curvature. For a thin film whose stress varies with height, all parts have nearly the same lever arm, and \(F\) is the integral of the stress over the film thickness. The slope of \(F\) against \(h_f\) is then the stress of the newly added material, provided that the stress already built in does not change.

For the first few layers this reading needs care. The surface of a solid carries a force per length of its own, the surface stress, and covering the substrate replaces one surface by another surface and an interface. The change \(\Delta f\) acts at the same lever arm as the film force, so that

\[
\frac{M_sh_s^2\kappa}{6}=\sigma_mh_f+\Delta f ,
\]

with \(\kappa\) counted from the curvature of the bare substrate. Surface stresses are roughly of order 1 N/m. A change of that size is below one percent of the force of the 100 nm film, but it exceeds the contribution of a single layer. A calculation meant for comparison with curvature at this stage should therefore supply the whole change in force per length between the bare and the covered surface, and not a film stress multiplied by a nominal thickness.
